# Mean stress of a steadily growing oxide film with relaxing layers: verification in Python

```python
"""
Result under test: a film grown from zero thickness at constant rate v, whose
layers are born with stress s0 that decays as exp(-age/T), has at time t the
thickness-averaged stress
        mean = s0 * (T/t) * (1 - exp(-t/T)).
For a viscoelastic film on a stiff wafer, T = 6*eta*(1-nu)/E, where eta is the
shear viscosity, E Young's modulus and nu Poisson's ratio of the film.
Compression is negative. Working units: min, nm, MPa; 1 MPa nm = 1e-3 N/m.
Material parameters are rough typical values for steam oxidation of silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq

# ---------- rough typical inputs ----------
temp_growth = 1223.0        # K
temp_room = 298.0           # K
steam_pressure = 380.0      # Torr
rate_at_atm = 6.0           # nm/min, linear rate at one atmosphere
length_A = 600.0            # nm, linear-parabolic length
growth_time = 20.0          # min
s0 = -300.0                 # MPa
eta = 2.0e13                # Pa s, low-stress viscosity
young = 70.0e9              # Pa, oxide
poisson = 0.17              # oxide
wafer_modulus = 180.0e9     # Pa, biaxial modulus of (100) silicon at room temperature
wafer_thickness = 725.0e-6  # m
start_oxide = 1.5           # nm, stress-free oxide present at the start
activation_volume = 0.3     # nm^3, stress-dependent viscosity
activation_energy = 5.0     # eV, viscosity
ramp = 5.0                  # K/min, cooling without further growth
alpha_si, alpha_ox = 4.0e-6, 0.5e-6   # 1/K, means over the cooling range

atm_torr = const.atm / const.torr
rate = rate_at_atm * steam_pressure / atm_torr
tau_s = 6 * eta * (1 - poisson) / young
tau = tau_s / 60
film_modulus = young / (1 - poisson)
thickness = rate * growth_time
OPT = dict(rtol=1e-10, atol=1e-10, method="DOP853")


def mean_formula(t, T):
    return s0 * (T / t) * (-np.expm1(-t / T))


def close(a, b, rel):
    return np.allclose(a, b, rtol=rel, atol=0)


# ---------- relaxation time from a principal-component Maxwell model ----------
compliance = (np.eye(3) * (1 + poisson) - poisson * np.ones((3, 3))) / young
strain_fixed = s0 * 1e6 / film_modulus


def film_stress(viscous):
    inplane = np.linalg.solve(compliance[:2, :2], strain_fixed - viscous[:2])
    return np.array([inplane[0], inplane[1], 0.0])


def viscous_rate(_, viscous):
    stress = film_stress(viscous)
    return (stress - stress.mean()) / (2 * eta)


times = np.array([0.0, 0.5, 1.0, 3.0]) * tau_s
sol = solve_ivp(viscous_rate, (0, times[-1]), np.zeros(3), t_eval=times,
                rtol=1e-10, atol=1e-15, method="DOP853")
for time, viscous in zip(times, sol.y.T):
    assert close(film_stress(viscous)[:2], s0 * 1e6 * np.exp(-time / tau_s), 1e-6)


# ---------- stack built layer by layer ----------
def build_stack(t, T, v, n=4000):
    """Trapezoidal relaxation steps; a new layer is half a step old on average."""
    h = t / n
    full = (1 - h / (2 * T)) / (1 + h / (2 * T))
    half = (1 - h / (4 * T)) / (1 + h / (4 * T))
    stress = np.zeros(n)
    for k in range(n):
        stress[:k] *= full
        stress[k] = s0 * half
    height = (n - np.arange(n) - 0.5) * v * h   # above the buried interface
    return height, stress


stack_mean = {}
for ratio in (0.1, growth_time / tau, 1.0, 10.0):
    height, stress = build_stack(ratio * tau, tau, rate)
    stack_mean[ratio] = stress.mean()
    assert close(stress.mean(), mean_formula(ratio * tau, tau), 1e-5)
    assert close(stress, s0 * np.exp(-height / (rate * tau)), 2e-5)
assert abs(stack_mean[0.1] / s0 - (1 - 0.1 / 2)) < 0.1**2 / 6
assert close(stack_mean[10.0] / s0, 1 / 10.0, 1e-4)


# ---------- force per width from its own rate equation ----------
def grow(speed, t, start=0.0):
    def rhs(_, y):
        v = speed(y[0])
        return [v, s0 * v - y[1] / tau]
    return solve_ivp(rhs, (0, t), [start, 0.0], **OPT).y[:, -1]


mean = mean_formula(growth_time, tau)
force = mean * thickness
x_lin, f_lin = grow(lambda x: rate, growth_time)
assert close(f_lin / x_lin, mean, 1e-7)
force_limit = s0 * rate * tau
assert close(grow(lambda x: rate, 20 * tau)[1], force_limit, 1e-6)
half_ratio = brentq(lambda r: mean_formula(r, 1.0) / s0 - 0.5, 0.1, 10)
assert close(build_stack(half_ratio * tau, tau, rate)[1].mean(), s0 / 2, 1e-5)

# ---------- wafer curvature from full force and moment balance ----------
hf, hs = thickness * 1e-9, wafer_thickness
nodes, weights = np.polynomial.legendre.leggauss(30)
y = hf * (nodes + 1) / 2
w = weights * hf / 2
z = hs / 2 + y
curvature_stoney = -6 * force * 1e-3 / (wafer_modulus * hs**2)
for position in (y, hf - y):       # buried-interface growth, then its reverse
    profile = s0 * 1e6 * np.exp(-position * 1e9 / (rate * tau))
    k00 = wafer_modulus * hs + film_modulus * w.sum()
    k01 = film_modulus * (w * z).sum()
    k11 = wafer_modulus * hs**3 / 12 + film_modulus * (w * z**2).sum()
    load = -np.array([(w * profile).sum(), (w * profile * z).sum()])
    strain, curvature = np.linalg.solve([[k00, k01], [k01, k11]], load)
    assert close(curvature, curvature_stoney, 1e-3)
    yielding = film_modulus * (strain + curvature * hs / 2) / (mean * 1e6)

# ---------- growth slowed by diffusion through the oxide ----------
B = length_A * rate
x_slow, f_slow = grow(lambda x: B / (length_A + 2 * x), growth_time)
assert close(x_slow**2 + length_A * x_slow, B * growth_time, 1e-7)
f_history = quad(lambda q: s0 * B / (2 * np.sqrt(length_A**2 / 4 + B * q))
                 * np.exp(-(growth_time - q) / tau), 0, growth_time)[0]
assert close(f_slow, f_history, 1e-7)
mean_slow = f_slow / x_slow

# ---------- stress-free oxide present at the start ----------
x_start, f_start = grow(lambda x: rate, growth_time, start_oxide)
mean_start = f_start / x_start
assert close(mean_start, mean * thickness / (thickness + start_oxide), 1e-7)

# ---------- stress-dependent viscosity; maximum shear stress is |s|/2 ----------
u_per_mpa = 1e6 * activation_volume * 1e-27 / (4 * const.k * temp_growth)
u0 = abs(s0) * u_per_mpa


def eyring_rhs(_, q):
    u = abs(q[0]) * u_per_mpa
    return [-q[0] / tau * np.sinh(u) / u, q[0]]


mean_eyring = solve_ivp(eyring_rhs, (0, growth_time), [s0, 0.0],
                        **OPT).y[1, -1] / growth_time
closed = quad(lambda a: -2 * np.arctanh(np.tanh(u0 / 2) * np.exp(-a / tau))
              / u_per_mpa, 0, growth_time)[0] / growth_time
assert close(mean_eyring, closed, 1e-7)
speedup = np.sinh(u0) / u0

# ---------- cooling: further relaxation plus thermal mismatch ----------
k_ev = const.k / const.e
cool_time = (temp_growth - temp_room) / ramp
mismatch_rate = -film_modulus * 1e-6 * (alpha_si - alpha_ox) * ramp  # MPa/min


def relaxation_rate(time):
    temp = temp_growth - ramp * time
    return np.exp(-activation_energy / k_ev * (1 / temp - 1 / temp_growth)) / tau


def cool(initial, loading):
    return solve_ivp(lambda q, s: -s * relaxation_rate(q) + loading,
                     (0, cool_time), [initial], max_step=1.0, **OPT).y[0, -1]


grid = np.linspace(0, cool_time, 200001)
lost = cumulative_trapezoid(relaxation_rate(grid), grid, initial=0)
kept = np.exp(-lost[-1])
thermal_kept = np.trapezoid(mismatch_rate * np.exp(lost - lost[-1]), grid) \
    if hasattr(np, "trapezoid") else \
    np.trapz(mismatch_rate * np.exp(lost - lost[-1]), grid)
growth_cold = cool(mean, 0.0)
total_cold = cool(mean, mismatch_rate)
assert close(growth_cold, mean * kept, 1e-6)
assert close(total_cold, mean * kept + thermal_kept, 1e-6)
thermal_elastic = mismatch_rate * cool_time


# ---------- output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(value):
    return 100 * (value / mean - 1)


show("growth temperature", temp_growth, "K")
show("steam pressure", steam_pressure, "Torr")
show("linear rate at 1 atm", rate_at_atm, "nm/min")
show("growth rate v", rate, "nm/min")
show("growth time t", growth_time, "min")
show("film thickness", thickness, "nm")
show("birth stress s0", s0, "MPa")
show("oxide viscosity", eta, "Pa s")
show("oxide Young modulus", young / 1e9, "GPa")
show("oxide Poisson ratio", poisson)
show("oxide biaxial modulus", film_modulus / 1e9, "GPa")
show("relaxation time T", tau, "min")
show("relaxation time T", tau_s, "s")
show("t/T", growth_time / tau)
show("stress at mid-thickness", s0 * np.exp(-growth_time / (2 * tau)), "MPa")
show("stress at outer surface", s0 * np.exp(-growth_time / tau), "MPa")
show("mean stress, formula", mean, "MPa", 5)
show("mean stress, layer stack", stack_mean[growth_time / tau], "MPa", 5)
show("mean/s0", mean / s0)
for ratio in (0.1, 1.0, 10.0):
    show(f"stack mean/s0 at t/T={ratio:g}", stack_mean[ratio] / s0)
show("t/T where mean = s0/2", half_ratio)
show("force per width", force * 1e-3, "N/m")
show("limiting force per width", force_limit * 1e-3, "N/m")
show("wafer thickness", wafer_thickness * 1e6, "um")
show("wafer biaxial modulus", wafer_modulus / 1e9, "GPa")
show("wafer radius, growth stress only", 1 / abs(curvature_stoney), "m")
show("wafer yielding, upper bound for this wafer modulus, part of mean", 100 * abs(yielding), "%", 2)
show("linear-parabolic length A", length_A, "nm")
show("thickness with slowing", x_slow, "nm")
show("mean with slowing", mean_slow, "MPa")
show("change of mean by slowing", change(mean_slow), "%", 2)
show("change of force by slowing", 100 * (f_slow / force - 1), "%", 2)
show("starting oxide", start_oxide, "nm")
show("mean with starting oxide", mean_start, "MPa")
show("change by starting oxide", change(mean_start), "%", 2)
show("activation volume", activation_volume, "nm^3")
show("initial speed-up of relaxation", speedup, "", 3)
show("mean with Eyring viscosity", mean_eyring, "MPa")
show("change by Eyring viscosity", change(mean_eyring), "%", 2)
show("mean, viscosity / 3", mean_formula(growth_time, tau / 3), "MPa")
show("mean, viscosity * 3", mean_formula(growth_time, tau * 3), "MPa")
show("cooling rate", ramp, "K/min")
show("viscosity activation energy", activation_energy, "eV")
show("room temperature", temp_room, "K")
show("silicon mean expansion", alpha_si * 1e6, "1e-6/K")
show("oxide mean expansion", alpha_ox * 1e6, "1e-6/K")
show("growth stress kept in cooling", 100 * kept, "%", 3)
show("growth part after cooling", growth_cold, "MPa")
show("thermal stress, elastic only", thermal_elastic, "MPa")
show("thermal stress, with relaxation", thermal_kept, "MPa")
show("total mean at room temperature", total_cold, "MPa")
print("no test failed")
```

Running it gives:

```
growth temperature: 1223 K
steam pressure: 380 Torr
linear rate at 1 atm: 6 nm/min
growth rate v: 3 nm/min
growth time t: 20 min
film thickness: 60 nm
birth stress s0: -300 MPa
oxide viscosity: 2e+13 Pa s
oxide Young modulus: 70 GPa
oxide Poisson ratio: 0.17
oxide biaxial modulus: 84.34 GPa
relaxation time T: 23.71 min
relaxation time T: 1423 s
t/T: 0.8434
stress at mid-thickness: -196.8 MPa
stress at outer surface: -129.1 MPa
mean stress, formula: -202.67 MPa
mean stress, layer stack: -202.67 MPa
mean/s0: 0.6756
stack mean/s0 at t/T=0.1: 0.9516
stack mean/s0 at t/T=1: 0.6321
stack mean/s0 at t/T=10: 0.1
t/T where mean = s0/2: 1.594
force per width: -12.16 N/m
limiting force per width: -21.34 N/m
wafer thickness: 725 um
wafer biaxial modulus: 180 GPa
wafer radius, growth stress only: 1297 m
wafer yielding, upper bound for this wafer modulus, part of mean: 0.016 %
linear-parabolic length A: 600 nm
thickness with slowing: 54.96 nm
mean with slowing: -200.3 MPa
change of mean by slowing: -1.2 %
change of force by slowing: -9.5 %
starting oxide: 1.5 nm
mean with starting oxide: -197.7 MPa
change by starting oxide: -2.4 %
activation volume: 0.3 nm^3
initial speed-up of relaxation: 1.32
mean with Eyring viscosity: -189.7 MPa
change by Eyring viscosity: -6.4 %
mean, viscosity / 3: -109.1 MPa
mean, viscosity * 3: -261.5 MPa
cooling rate: 5 K/min
viscosity activation energy: 5 eV
room temperature: 298 K
silicon mean expansion: 4 1e-6/K
oxide mean expansion: 0.5 1e-6/K
growth stress kept in cooling: 81.2 %
growth part after cooling: -164.5 MPa
thermal stress, elastic only: -273 MPa
thermal stress, with relaxation: -271.6 MPa
total mean at room temperature: -436.1 MPa
no test failed
```
